**Orbital sum rule for circular dichroism at 2p→3d edges**

The program tests $(I_+-I_-)/(I_++I_-+I_0)=-\langle L_z\rangle/(2n_h)$. Here $I_q$ is the dipole strength summed over the $L_3$ and $L_2$ edges for angular momentum transfer $q$, $n_h$ is the number of 3d holes, and $\langle L_z\rangle$ is the orbital angular momentum of the 3d electrons in units of $\hbar$. It diagonalizes the initial and final multiplet Hamiltonians and asserts that the summed transition strengths reproduce $\langle L_z\rangle$ of the initial states for $d^2$, $d^7$ and a low-symmetry $d^8$ case. It also asserts the angular weights, the quadrupole formula for the missing $I_0$, the first-order effect of unequal edge strengths, and the electron-yield expression at the absorption peak. Switching off the core-valence interaction changes the $L_3$ dichroism but leaves the total unchanged. For the Co²⁺ model at 300 K, both routes give $\langle L_z\rangle=1.164$. The output puts the error from replacing $I_0$ at 2.6%, from saturation at −3.4%, and from 0.1 hole in $n_h$ at 3.3%.

## Verification by program

```python
# Orbital sum rule for X-ray magnetic circular dichroism, 2p -> 3d edges:
#   (I_plus - I_minus) / (I_plus + I_minus + I_zero) = -<L_z> / (2 n_h)
# I_q : dipole strength summed over L3 and L2; q = angular momentum (hbar)
#       along z given to the electron; n_h : number of 3d holes;
# <L_z> : orbital angular momentum of the 3d electrons in units of hbar.
# Strengths come from full multiplet diagonalization of 2p^6 3d^n and
# 2p^5 3d^(n+1); <L_z> comes from the initial states alone.
import math
from bisect import bisect
from collections import defaultdict
from functools import lru_cache
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.special import lpmv
from pyscf import gto
from pyscf.data import elements
from pyscf.scf import atom_hf

ORBITALS = [(1, m, s) for m in (-1, 0, 1) for s in (-0.5, 0.5)]
ORBITALS += [(2, m, s) for m in range(-2, 3) for s in (-0.5, 0.5)]
N_ORB = len(ORBITALS)
PAIRS = list(combinations(range(N_ORB), 2))
PAIR_INDEX = {pair: n for n, pair in enumerate(PAIRS)}
NODES, WEIGHTS = np.polynomial.legendre.leggauss(12)


def polar_part(l, m):
    a = abs(m)
    norm = math.sqrt((2*l + 1)/2*math.factorial(l - a)/math.factorial(l + a))
    return (1 if m >= 0 else (-1)**a)*norm*lpmv(a, l, NODES)


@lru_cache(maxsize=None)
def angular(la, ma, k, lb, mb):
    """<la ma| C^k_(ma-mb) |lb mb> by Gauss quadrature."""
    q = ma - mb
    if abs(q) > k:
        return 0.0
    product = polar_part(la, ma)*polar_part(k, q)*polar_part(lb, mb)
    return math.sqrt(2/(2*k + 1))*float(np.sum(WEIGHTS*product))


def coulomb(a, b, c, d, slater):
    (la, ma, sa), (lb, mb, sb) = ORBITALS[a], ORBITALS[b]
    (lc, mc, s_c), (ld, md, sd) = ORBITALS[c], ORBITALS[d]
    if sa != s_c or sb != sd or ma + mb != mc + md:
        return 0.0
    radial = slater.get((la, lb, lc, ld), {})
    return sum(r*angular(lc, mc, k, la, ma)*angular(lb, mb, k, ld, md)
               for k, r in radial.items())


def pair_matrix(slater):
    return np.array([[coulomb(a, b, c, d, slater) - coulomb(a, b, d, c, slater)
                      for c, d in PAIRS] for a, b in PAIRS])


def determinants(n_p, n_d):
    return [p + d for p in combinations(range(6), n_p)
            for d in combinations(range(6, N_ORB), n_d)]


def one_body(out, inp, h):
    index = {det: n for n, det in enumerate(out)}
    targets = [[int(i) for i in np.nonzero(h[:, j])[0]] for j in range(N_ORB)]
    matrix = np.zeros((len(out), len(inp)))
    for col, det in enumerate(inp):
        for x, j in enumerate(det):
            rest = det[:x] + det[x + 1:]
            for i in targets[j]:
                if i in rest:
                    continue
                y = bisect(rest, i)
                new = rest[:y] + (i,) + rest[y:]
                matrix[index[new], col] += (-1)**(x + y)*h[i, j]
    return matrix


def two_body(dets, pair_w):
    groups = defaultdict(list)
    for n, det in enumerate(dets):
        for x, y in combinations(range(len(det)), 2):
            rest = det[:x] + det[x + 1:y] + det[y + 1:]
            groups[rest].append((n, PAIR_INDEX[det[x], det[y]], (-1)**(x + y)))
    matrix = np.zeros((len(dets), len(dets)))
    for entries in groups.values():
        n, p, s = (np.array(v) for v in zip(*entries))
        matrix[np.ix_(n, n)] += np.outer(s, s)*pair_w[np.ix_(p, p)]
    return matrix


def spin_orbit(shell):
    h = np.zeros((N_ORB, N_ORB))
    for i, (li, mi, si) in enumerate(ORBITALS):
        for j, (lj, mj, sj) in enumerate(ORBITALS):
            if li != shell or lj != shell:
                continue
            if i == j:
                h[i, j] = mi*si
            for step in (1, -1):
                if mi == mj + step and si == sj - step:
                    h[i, j] = 0.5*math.sqrt(shell*(shell + 1) - mj*(mj + step))
    return h


def d_orbital_field(field):
    h = np.zeros((N_ORB, N_ORB))
    for i, (li, mi, si) in enumerate(ORBITALS):
        for j, (lj, mj, sj) in enumerate(ORBITALS):
            if li == lj == 2 and si == sj:
                h[i, j] = field[mi + 2, mj + 2]
    return h


LZ = np.diag([m if l == 2 else 0.0 for l, m, s in ORBITALS])
SZ = np.diag([s if l == 2 else 0.0 for l, m, s in ORBITALS])
QUAD = np.diag([2.0 - m*m if l == 2 else 0.0 for l, m, s in ORBITALS])
DIPOLE = {}
for q in (1, -1, 0):
    DIPOLE[q] = np.zeros((N_ORB, N_ORB))
    for i, (li, mi, si) in enumerate(ORBITALS):
        for j, (lj, mj, sj) in enumerate(ORBITALS):
            if li == 2 and lj == 1 and si == sj and mi == mj + q:
                DIPOLE[q][i, j] = angular(2, mi, 1, 1, mj)

# Rough, rounded parameters for octahedral Co2+ in an oxide (eV, K)
F2DD, F4DD, F2PD, G1PD, G3PD = 9.0, 6.0, 6.0, 4.5, 2.5
ZETA_P, ZETA_D, TEN_DQ, EXCHANGE, TEMP = 9.7, 0.07, 1.0, 0.06, 300.0
L3_PEAK, FWHM = 780.0, 1.0
KT = const.k*TEMP/const.e


def slater_set(core_scale):
    direct = {2: core_scale*F2PD}
    swap = {1: core_scale*G1PD, 3: core_scale*G3PD}
    return {(2, 2, 2, 2): {2: F2DD, 4: F4DD}, (1, 2, 1, 2): direct,
            (2, 1, 2, 1): direct, (1, 2, 2, 1): swap, (2, 1, 1, 2): swap}


def multiplet(n_d, field, core_scale=1.0):
    pair_w = pair_matrix(slater_set(core_scale))
    h = ZETA_P*spin_orbit(1) + ZETA_D*spin_orbit(2)
    h = h + d_orbital_field(field) - EXCHANGE*SZ
    initial, final = determinants(6, n_d), determinants(5, n_d + 1)
    e_i, v_i = np.linalg.eigh(one_body(initial, initial, h)
                              + two_body(initial, pair_w))
    e_f, v_f = np.linalg.eigh(one_body(final, final, h)
                              + two_body(final, pair_w))
    prob = np.exp(-(e_i - e_i[0])/KT)
    prob /= prob.sum()
    result = {"energy": e_f[:, None] - e_i[None, :], "holes": 10 - n_d}
    result["sticks"] = {q: prob*(v_f.T @ one_body(final, initial, t) @ v_i)**2
                        for q, t in DIPOLE.items()}
    for name, op in (("L", LZ), ("S", SZ), ("Q", QUAD)):
        values = np.sum(v_i*(one_body(initial, initial, op) @ v_i), axis=0)
        result[name], result[name + "_lowest"] = prob @ values, values[0]
    return result


def totals(sticks, weight=1.0):
    return {q: float(np.sum(s*weight)) for q, s in sticks.items()}


def recovered_l(t, holes):
    return -2*holes*(t[1] - t[-1])/(t[1] + t[-1] + t[0])


def recovered_l_two(plus_minus, plus_and_minus, holes):
    return -4/3*holes*plus_minus/plus_and_minus


def broaden(case, step=0.02):
    """Gaussian-broadened spectra, strongest L3 peak put at L3_PEAK."""
    e = case["energy"]
    edges = np.arange(e.min() - 6, e.max() + 6, step)
    x = np.arange(-200, 201)*step
    kernel = np.exp(-4*math.log(2)*(x/FWHM)**2)
    kernel /= kernel.sum()*step
    spectra = {q: np.convolve(np.histogram(e.ravel(), edges,
                                           weights=s.ravel())[0], kernel, "same")
               for q, s in case["sticks"].items()}
    grid = 0.5*(edges[1:] + edges[:-1])
    shift = L3_PEAK - grid[np.argmax(sum(spectra.values()))]
    return grid + shift, spectra, shift, step


# Angular weights of each 3d orbital against the closed expressions
weights = {}
for m in range(-2, 3):
    w = {q: angular(2, m, 1, 1, m - q)**2 if abs(m - q) <= 1 else 0.0
         for q in (1, -1, 0)}
    weights[m] = w
    assert abs(w[1] - (2 + m)*(1 + m)/30) < 1e-12
    assert abs(w[-1] - (2 - m)*(1 - m)/30) < 1e-12
    assert abs(w[0] - (4 - m*m)/15) < 1e-12
    assert abs(w[1] - w[-1] - m/5) < 1e-12
    assert abs(sum(w.values()) - 2/5) < 1e-12

cubic = np.diag([0.1, -0.4, 0.6, -0.4, 0.1])*TEN_DQ
cubic[0, 4] = cubic[4, 0] = 0.5*TEN_DQ
noise = np.random.default_rng(3).normal(size=(5, 5))
low_symmetry = cubic + 0.2*(noise + noise.T)

co = multiplet(7, cubic)
d2 = multiplet(2, cubic)
d8 = multiplet(8, low_symmetry)
for case in (co, d2, d8):
    t = totals(case["sticks"])
    assert abs(case["L"]) > 1e-3
    assert abs(recovered_l(t, case["holes"]) - case["L"]) < 1e-8
    assert abs(t[0] - (t[1] + t[-1])/2 + case["Q"]/10) < 1e-8

# Edge-resolved strengths of the Co2+ example
holes = co["holes"]
grid, spectra, shift, step = broaden(co)
photon = co["energy"] + shift
cut = L3_PEAK + 0.75*ZETA_P
upper = photon > cut
all_t = totals(co["sticks"])
l2_t = totals(co["sticks"], upper)
l3_t = totals(co["sticks"], ~upper)
area = {q: float(s.sum()*step) for q, s in spectra.items()}
assert abs(recovered_l(area, holes) - co["L"]) < 1e-6

# Core-valence interaction moves strength between edges, not the total
bare = multiplet(7, cubic, core_scale=0.0)
bare_shift = broaden(bare)[2]
bare_t = totals(bare["sticks"])
bare_l3 = totals(bare["sticks"], bare["energy"] + bare_shift <= cut)
diff_l3, diff_l2 = l3_t[1] - l3_t[-1], l2_t[1] - l2_t[-1]
diff_all = all_t[1] - all_t[-1]
bare_diff_l3 = bare_l3[1] - bare_l3[-1]
assert abs(bare_t[1] - bare_t[-1] - diff_all) < 1e-8
assert abs(bare_diff_l3 - diff_l3) > 1e-3

# Unequal edge strengths and the photon-energy factor
change = 0.01
l_scaled = recovered_l(totals(co["sticks"], 1 + change*upper), holes)
shift_scaled = l_scaled/co["L"] - 1
leverage = diff_l2/diff_all - sum(l2_t.values())/sum(all_t.values())
assert abs(shift_scaled - change*leverage) < 0.02*abs(change*leverage)
l_energy = recovered_l(totals(co["sticks"], photon), holes)
l_two = recovered_l_two(diff_all, all_t[1] + all_t[-1], holes)

# Radial integrals: neutral Co, spherically averaged Hartree-Fock, 3d7 4s2
mol = gto.M(atom="Co 0 0 0", basis="def2-tzvp", spin=3, verbose=0)
config = list(elements.NRSRHF_CONFIGURATION)
config[27] = [8, 12, 7, 0]
atom = atom_hf.get_atm_nrhf(mol, atomic_configuration=config)
_, mo_e, mo_c, mo_occ = next(iter(atom.values()))
ao_l = np.concatenate([[mol.bas_angular(b)]*(mol.bas_nctr(b)
                       * (2*mol.bas_angular(b) + 1)) for b in range(mol.nbas)])
mo_l = ao_l[np.argmax(abs(mo_c), axis=0)]


def shell(l, first, last):
    chosen = np.nonzero(mo_l == l)[0]
    return chosen[np.argsort(mo_e[chosen])][first:last]


i2p, i3d, i4s = shell(1, 0, 3), shell(2, 0, 5), shell(0, 3, 4)
used = mo_c[:, np.concatenate([i2p, i3d, i4s])]
overlap = used.T @ mol.intor("int1e_ovlp") @ used
assert np.allclose(overlap, np.eye(9), atol=1e-6)
assert abs(mo_occ[i3d].sum() - 7) < 1e-6 and abs(mo_occ[i4s].sum() - 2) < 1e-6
position = mol.intor("int1e_r")
to_d = np.array([np.sum((mo_c[:, i2p].T @ r @ mo_c[:, i3d])**2)
                 for r in position])
to_s = np.array([np.sum((mo_c[:, i2p].T @ r @ mo_c[:, i4s])**2)
                 for r in position])
assert np.ptp(to_d) < 1e-5*to_d.mean() and np.ptp(to_s) < 1e-5*to_s.mean()
bohr = const.physical_constants["Bohr radius"][0]*1e9
r2_d, r2_s = to_d.sum()/2*bohr**2, to_s.sum()*bohr**2
s_fraction = 2*r2_s/(0.4*holes*r2_d)
c2p = mo_c[:, i2p[0]]
r2_core = float(c2p @ mol.intor("int1e_r2") @ c2p)*bohr**2
wave_number = L3_PEAK*const.e/(const.hbar*const.c)*1e-9

# Total-electron-yield saturation at normal incidence (lengths in nm)
CELL, CO_PER_CELL, BACKGROUND, ESCAPE = 0.84, 8, 150.0, 2.5
density = CO_PER_CELL/CELL**3
mu = {q: density*4*math.pi**2*const.alpha*grid*r2_d*s + 1/BACKGROUND
      for q, s in spectra.items()}
tey = {q: v*ESCAPE/(1 + v*ESCAPE) for q, v in mu.items()}
# The closed yield expression against direct depth integration at the peak
peak = int(np.argmax(mu[1] + mu[-1]))
depth = np.linspace(0, 40*ESCAPE, 40001)
decay = mu[1][peak]*np.exp(-depth*(mu[1][peak] + 1/ESCAPE))
direct_yield = np.sum((decay[1:] + decay[:-1])/2)*(depth[1] - depth[0])
assert abs(direct_yield/tey[1][peak] - 1) < 1e-5
base = ESCAPE/BACKGROUND/(1 + ESCAPE/BACKGROUND)
l_thin = recovered_l_two(np.sum(mu[1] - mu[-1]),
                         np.sum(mu[1] + mu[-1] - 2/BACKGROUND), holes)
l_tey = recovered_l_two(np.sum(tey[1] - tey[-1]),
                        np.sum(tey[1] + tey[-1] - 2*base), holes)


def percent(value, reference):
    return 100*(value/reference - 1)


print("Angular weights w(+1), w(-1), w(0), dimensionless:")
for m, w in weights.items():
    print(f"  m = {m:+d}: {w[1]:.5f} {w[-1]:.5f} {w[0]:.5f}")
print(f"Inputs F2dd, F4dd: {F2DD}, {F4DD} eV")
print(f"Inputs F2pd, G1pd, G3pd: {F2PD}, {G1PD}, {G3PD} eV")
print(f"Inputs zeta2p, zeta3d: {ZETA_P}, {ZETA_D} eV")
print(f"Inputs 10Dq, exchange splitting: {TEN_DQ}, {EXCHANGE} eV")
print(f"Temperature: {TEMP:.0f} K; kT = {KT:.5f} eV")
print(f"L3 peak, L3/L2 cut, FWHM: {L3_PEAK:.1f}, {cut:.2f}, {FWHM:.1f} eV")
for name, case in (("d2", d2), ("d7 Co2+", co), ("d8 low symmetry", d8)):
    value = recovered_l(totals(case["sticks"]), case["holes"])
    print(f"{name}: <Lz> direct {case['L']:.6f}, sum rule {value:.6f} hbar")
print(f"Co2+ <Sz> at temperature: {co['S']:.4f} hbar")
print(f"Co2+ <Lz> in lowest state: {co['L_lowest']:.4f} hbar")
print(f"Co2+ orbital moment along z: {-co['L']:.4f} mu_B")
for name, t in (("L3", l3_t), ("L2", l2_t), ("L3+L2", all_t)):
    print(f"{name} strengths I+, I-, I0 (units R^2): "
          f"{t[1]:.5f} {t[-1]:.5f} {t[0]:.5f}")
print(f"I+ - I- at L3, L2, both (R^2): "
      f"{diff_l3:.5f} {diff_l2:.5f} {diff_all:.5f}")
print(f"Dichroic ratio, both edges: {diff_all/sum(all_t.values()):.5f}")
print(f"L3 difference without core-valence terms (R^2): {bare_diff_l3:.5f}")
print(f"Total difference without them (R^2): {bare_t[1]-bare_t[-1]:.5f}")
print(f"<sum(2-lz^2)> of 3d electrons: {co['Q']:.5f}")
print(f"<Lz> with I0 replaced by mean: {l_two:.4f} hbar, "
      f"error {percent(l_two, co['L']):.2f} %")
print(f"<Lz> if sigma, not sigma/E, is used: {l_energy:.4f} hbar, "
      f"error {percent(l_energy, co['L']):.2f} %")
print(f"Leverage D2/D - I2/I: {leverage:.4f}")
print(f"Error for L2 strength 1 % too large: {100*shift_scaled:.3f} %")
print(f"HF radial integral 2p-3d: {math.sqrt(r2_d):.5f} nm")
print(f"HF radial integral 2p-4s: {math.sqrt(r2_s):.5f} nm")
print(f"2p-4s strength / 2p-3d strength: {100*s_fraction:.2f} %")
print(f"Quadrupole scale (k r)^2: {wave_number**2*r2_core:.2e}")
print(f"Cubic cell edge: {CELL} nm; Co density: {density:.2f} per nm^3")
print(f"Background length, electron depth: {BACKGROUND}, {ESCAPE} nm")
print(f"Shortest attenuation length, q=+1: {1/mu[1].max():.2f} nm")
print(f"Shortest attenuation length, q=-1: {1/mu[-1].max():.2f} nm")
print(f"<Lz> from absorption, two helicities: {l_thin:.4f} hbar")
print(f"<Lz> from electron yield: {l_tey:.4f} hbar, "
      f"saturation error {percent(l_tey, l_thin):.2f} %")
print(f"Error per 0.1 hole in n_h: {100*0.1/holes:.2f} %")
print("tests ok")
```

Printed output:

```
Angular weights w(+1), w(-1), w(0), dimensionless:
  m = -2: 0.00000 0.40000 0.00000
  m = -1: 0.00000 0.20000 0.20000
  m = +0: 0.06667 0.06667 0.26667
  m = +1: 0.20000 0.00000 0.20000
  m = +2: 0.40000 0.00000 0.00000
Inputs F2dd, F4dd: 9.0, 6.0 eV
Inputs F2pd, G1pd, G3pd: 6.0, 4.5, 2.5 eV
Inputs zeta2p, zeta3d: 9.7, 0.07 eV
Inputs 10Dq, exchange splitting: 1.0, 0.06 eV
Temperature: 300 K; kT = 0.02585 eV
L3 peak, L3/L2 cut, FWHM: 780.0, 787.27, 1.0 eV
d2: <Lz> direct -1.055031, sum rule -1.055031 hbar
d7 Co2+: <Lz> direct 1.164084, sum rule 1.164084 hbar
d8 low symmetry: <Lz> direct 1.515643, sum rule 1.515643 hbar
Co2+ <Sz> at temperature: 1.3132 hbar
Co2+ <Lz> in lowest state: 1.4613 hbar
Co2+ orbital moment along z: -1.1641 mu_B
L3 strengths I+, I-, I0 (units R^2): 0.18261 0.43990 0.35073
L2 strengths I+, I-, I0 (units R^2): 0.09082 0.06635 0.06959
L3+L2 strengths I+, I-, I0 (units R^2): 0.27343 0.50625 0.42032
I+ - I- at L3, L2, both (R^2): -0.25729 0.02447 -0.23282
Dichroic ratio, both edges: -0.19401
L3 difference without core-valence terms (R^2): -0.26610
Total difference without them (R^2): -0.23282
<sum(2-lz^2)> of 3d electrons: -0.30486
<Lz> with I0 replaced by mean: 1.1944 hbar, error 2.61 %
<Lz> if sigma, not sigma/E, is used: 1.1571 hbar, error -0.60 %
Leverage D2/D - I2/I: -0.2941
Error for L2 strength 1 % too large: -0.294 %
HF radial integral 2p-3d: 0.00655 nm
HF radial integral 2p-4s: 0.00046 nm
2p-4s strength / 2p-3d strength: 0.82 %
Quadrupole scale (k r)^2: 2.73e-03
Cubic cell edge: 0.84 nm; Co density: 13.50 per nm^3
Background length, electron depth: 150.0, 2.5 nm
Shortest attenuation length, q=+1: 68.10 nm
Shortest attenuation length, q=-1: 34.67 nm
<Lz> from absorption, two helicities: 1.1869 hbar
<Lz> from electron yield: 1.1465 hbar, saturation error -3.41 %
Error per 0.1 hole in n_h: 3.33 %
tests ok
```
